**Monte Carlo and Legendre solutions for the Reid ramp gas**

The program simulates 10,000 independent electrons at 12 and 24 Td and obtains the mean energy, the drift velocity \(W\) and the transverse diffusion coefficient times gas density, \(ND_T\). It also solves the Boltzmann equation with 2, 4, 6 and 8 Legendre terms; two terms are the approximation under test. Relative to Monte Carlo, the two-term errors are about +2 % in mean energy, +3 % in \(W\), and +21 % (12 Td) and +27 % (24 Td) in \(D_T\). The program asserts that the eight-term and Monte Carlo results agree within statistical and numerical error, and that the eight-term results change by less than 0.5 % on going from six to eight terms or on halving the energy cells. It asserts that the sum over free flights and the mean-square displacement give the same \(D_T\). In a very weak field at 300 K, it asserts that the mean energy and the ratio of diffusion to mobility match their thermal values within 1 %. Further assertions are that \(D_T\) has the largest two-term error and that this error comes mainly from the angular truncation, not from the energy distribution. The output also gives the changes in the three quantities caused by gas temperature, molecular mass and forward elastic scattering. For electron-electron collisions, radio-frequency drive and finite gap it gives only ratios of rates or lengths, not the resulting changes.

## Check in Python

```python
"""Monte Carlo test of the two-term approximation for the Reid ramp model gas.

Result under test: at 12 and 24 Td the two-term (l = 0, 1) solution of the
Boltzmann equation has definite errors in drift velocity W, mean energy and
transverse diffusion N*D_T, measured here against a Monte Carlo simulation.
An independent multi-term Legendre solution checks the simulation.

Gas: mass 4 u, cold; elastic cross section 6 A^2; inelastic cross section
10*(energy - 0.2) A^2 above 0.2 eV; isotropic scattering.
Internal units: energy in eV, speed u = sqrt(energy) in units of
sqrt(2 e/m), length in 1/(N A^2), field k = (E/N in Td)/10 in eV A^2.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as const

ELASTIC = 6.0        # A^2
SLOPE = 10.0         # A^2 per eV
THRESHOLD = 0.2      # eV
GAS_MASS = 4.0       # atomic mass units
SPEED_UNIT = np.sqrt(2 * const.e / const.m_e)      # m/s
DIFFUSION_UNIT = SPEED_UNIT / 1e-20                # N*D in 1/(m s)
UNITS = np.array([1.0, SPEED_UNIT, DIFFUSION_UNIT])


def ramp(energy):
    return SLOPE * np.maximum(energy - THRESHOLD, 0.0)


def collision_rate(speed):
    return speed * (ELASTIC + ramp(speed**2))


def ratio_with_error(amount, time):
    """Ratio of sums over independent electrons and its standard error."""
    ratio = amount.sum() / time.sum()
    spread = np.std(amount - ratio * time, ddof=1)
    return ratio, spread / (time.mean() * np.sqrt(len(time)))


def simulate(field_td, seed, electrons=10000, burn=400, steps=4000):
    """Monte Carlo swarm; every electron is followed independently."""
    rng = np.random.default_rng(seed)
    accel = field_td / 20.0
    window = 0.12
    recoil = const.m_e / (GAS_MASS * const.atomic_mass)
    vx, vy, vz = 0.3 * rng.standard_normal((3, electrons))
    age = np.zeros(electrons)
    collisions = 0
    for step in range(burn + steps):
        if step == burn:
            x, y, time, drift, energy_sum, perp_sum, flight_sum = np.zeros(
                (7, electrons))
            collisions = 0
        perp2 = vx * vx + vy * vy
        speed2 = perp2 + vz * vz
        bound = collision_rate(np.sqrt(speed2) + accel * window)
        trial = rng.standard_exponential(electrons) / bound
        tau = np.minimum(trial, window)
        if step >= burn:
            time += tau
            drift += tau * (vz + 0.5 * accel * tau)
            energy_sum += tau * (speed2 + accel * tau
                                 * (vz + accel * tau / 3))
            perp_sum += perp2 * tau
            x += vx * tau
            y += vy * tau
        age += tau
        vz += accel * tau
        energy = perp2 + vz * vz
        accept = rng.random(electrons) * bound < collision_rate(
            np.sqrt(energy))
        hit = np.nonzero((trial < window) & accept)[0]
        if step >= burn:
            flight_sum[hit] += 0.25 * perp2[hit] * age[hit]**2
            collisions += len(hit)
        age[hit] = 0.0
        # choose the process, then scatter isotropically about the centre of mass
        before = energy[hit]
        inelastic_part = ramp(before)
        inelastic = (rng.random(len(hit)) * (ELASTIC + inelastic_part)
                     < inelastic_part)
        relative2 = before - inelastic * THRESHOLD * (1 + recoil)
        new_speed = np.sqrt(np.maximum(relative2, 0.0)) / (1 + recoil)
        cosine = 2 * rng.random(len(hit)) - 1
        sine = np.sqrt(1 - cosine**2)
        angle = 2 * np.pi * rng.random(len(hit))
        keep = recoil / (1 + recoil)
        vx[hit] = keep * vx[hit] + new_speed * sine * np.cos(angle)
        vy[hit] = keep * vy[hit] + new_speed * sine * np.sin(angle)
        vz[hit] = keep * vz[hit] + new_speed * cosine
    pairs = [ratio_with_error(a, time)
             for a in (energy_sum, drift, flight_sum)]
    values, errors = np.array(pairs).T
    displacement = ratio_with_error((x * x + y * y) / 4, time)
    share = perp_sum.sum() / energy_sum.sum()
    return values, errors, displacement, share, collisions


def legendre_solution(field_td, top_l, h=0.005, temperature=0.0,
                      mass=GAS_MASS, elastic_high_l=ELASTIC, top_energy=3.0):
    """Multi-term solution; top_l = 1 is the two-term approximation.

    Returns [mean energy, W, D_T] and the two-term D_T formula evaluated
    with the isotropic part of this solution. Unknowns are f_l/u**l.
    """
    k = field_td / 10.0
    n = int(round(top_energy / h))
    shift = int(round(THRESHOLD / h))
    edges = h * np.arange(n + 1)
    inner = edges[1:-1]
    centers = edges[:-1] + h / 2
    thermal = const.k * temperature / const.e
    boltz = np.exp(-THRESHOLD / thermal) if temperature > 0 else 0.0
    excited = boltz / (1 + boltz)

    difference = sp.diags([1.0, -1.0], [0, -1], shape=(n, n - 1)).tocsr()
    slope_at_edges = -difference.T / h
    slope_at_centers = (difference / h).tolil()
    slope_at_centers[0, 0] = -1 / h      # one-sided slope in the first cell
    slope_at_centers[0, 1] = 1 / h
    slope_at_centers = slope_at_centers.tocsr()

    def sigma(energy, l):
        elastic = ELASTIC if l < 2 else elastic_high_l
        upward = (energy + THRESHOLD) / energy * ramp(energy + THRESHOLD)
        return elastic + (1 - excited) * ramp(energy) + excited * upward

    def slope(on_centers):
        return slope_at_centers if on_centers else slope_at_edges

    def divergence(l, on_centers):
        p = l + 1.5
        if on_centers:
            volume = np.diff(edges**p) / p
            return sp.diags(1 / volume) @ difference @ sp.diags(inner**p)
        volume = np.diff(centers**p) / p
        return -sp.diags(1 / volume) @ difference.T @ sp.diags(centers**p)

    # isotropic part: recoil, energy loss and superelastic energy gain
    mass_ratio = const.m_e / (mass * const.atomic_mass)
    average = abs(difference.T) / 2
    recoil = difference @ sp.diags(2 * mass_ratio * inner**2 * ELASTIC) @ (
        average + thermal * slope_at_edges)
    rate = h * centers * ramp(centers)
    down = sp.diags(rate[shift:], shift, shape=(n, n)) - sp.diags(rate)
    leaving = np.concatenate([rate[shift:], np.zeros(shift)])
    up = sp.diags(rate[shift:], -shift, shape=(n, n)) - sp.diags(leaving)
    blocks = [[None] * (top_l + 1) for _ in range(top_l + 1)]
    blocks[0][0] = -(recoil + (1 - excited) * down + excited * up)
    blocks[0][1] = k / 3 * difference @ sp.diags(inner**1.5)
    for l in range(1, top_l + 1):
        on_centers = l % 2 == 0
        grid = centers if on_centers else inner
        blocks[l][l] = sp.diags(np.sqrt(grid) * sigma(grid, l))
        blocks[l][l - 1] = k * l / (2 * l - 1) * slope(on_centers)
        if l < top_l:
            blocks[l][l + 1] = (k * (l + 1) / (2 * l + 3)
                                * divergence(l, on_centers))
    matrix = sp.bmat(blocks, format="csr")
    size = matrix.shape[0]
    # particle conservation makes one row redundant: fix the scale there
    keep = np.ones(size)
    keep[0] = 0.0
    pin = sp.csr_matrix(([1.0], ([0], [0])), shape=(size, size))
    rhs = np.zeros(size)
    rhs[0] = 1.0
    solution = spsolve((sp.diags(keep) @ matrix + pin).tocsc(), rhs)
    parts, start = [], 0
    for l in range(top_l + 1):
        length = n if l % 2 == 0 else n - 1
        parts.append(solution[start:start + length])
        start += length
    norm = np.sum(parts[0] * np.diff(edges**1.5) / 1.5)
    parts = [part / norm for part in parts]
    mean_energy = np.sum(parts[0] * np.diff(edges**2.5) / 2.5)
    drift = h / 3 * np.sum(inner**1.5 * parts[1])

    # response to a transverse density gradient
    blocks = [[None] * top_l for _ in range(top_l)]
    source = []
    for l in range(1, top_l + 1):
        on_centers = l % 2 == 1
        grid = centers if on_centers else inner
        blocks[l - 1][l - 1] = sp.diags(np.sqrt(grid) * sigma(grid, l))
        term = parts[l - 1] / (2 * l - 1)
        if l > 1:
            blocks[l - 1][l - 2] = (k * (l - 1) / (2 * l - 1)
                                    * slope(on_centers))
        if l < top_l:
            blocks[l - 1][l] = (k * (l + 2) / (2 * l + 3)
                                * divergence(l, on_centers))
            term = term - grid * parts[l + 1] / (2 * l + 3)
        source.append(term)
    response = spsolve(sp.bmat(blocks, format="csc"), np.concatenate(source))
    diffusion = h / 3 * np.sum(centers**1.5 * response[:n])
    closure = h / 3 * np.sum(centers * parts[0] / sigma(centers, 1))
    return np.array([mean_energy, drift, diffusion]), closure


# Thermal limit: a vanishing field must give 3kT/2 and the Einstein relation.
GAS_TEMPERATURE = 300.0
thermal_ev = const.k * GAS_TEMPERATURE / const.e
weak_field = 0.001
weak, _ = legendre_solution(weak_field, 3, temperature=GAS_TEMPERATURE)
einstein = weak[2] / (weak[1] / (weak_field / 10))
# grid step is a fifth of kT, so errors of some tenths of a percent remain
assert abs(weak[0] / (1.5 * thermal_ev) - 1) < 0.01
assert abs(einstein / thermal_ev - 1) < 0.01

PRESSURE = const.torr                                   # 1 Torr in Pa
gas_density = PRESSURE / (const.k * GAS_TEMPERATURE)    # 1/m^3
plasma_density = 1e16                                   # 1/m^3
gap_cm = 2.0
rf_omega = 2 * np.pi * 13.56e6
print(f"gas: 1 Torr, {GAS_TEMPERATURE:.0f} K, N = {gas_density:.3e} 1/m^3")
print(f"weak field: energy/(1.5 kT) = {weak[0] / (1.5 * thermal_ev):.4f},"
      f" D/mu/(kT/e) = {einstein / thermal_ev:.4f}")
print(f"13.56 MHz: omega = {rf_omega:.3e} 1/s; gap = {gap_cm:.1f} cm;"
      f" n_e = {plasma_density * 1e-6:.0e} 1/cm^3")

for field_td, seed in ((12.0, 101), (24.0, 202)):
    mc, mc_error, msd, share, collisions = simulate(field_td, seed)
    by_order = {l: legendre_solution(field_td, l) for l in (1, 3, 5, 7)}
    two_term = by_order[1][0]
    multi, closure = by_order[7]
    coarse, _ = legendre_solution(field_td, 7, h=0.01)

    order_change = np.abs(multi - by_order[5][0])
    grid_change = np.abs(multi - coarse)
    assert np.all(order_change < 0.005 * multi), order_change / multi
    assert np.all(grid_change < 0.005 * multi), grid_change / multi
    # statistical error, truncation, grid, and inelastic recoil of order m/M
    allowance = 4 * mc_error + order_change + grid_change + 5e-4 * multi
    assert np.all(np.abs(mc - multi) < allowance), (mc / multi - 1)
    # mean-square displacement against the flight formula; the cut flights at
    # both ends of the run cost about one flight in a thousand
    assert abs(msd[0] - mc[2]) < 4 * np.hypot(msd[1], mc_error[2]) \
        + 0.002 * mc[2]

    error = 100 * (two_term / mc - 1)
    error_bar = 100 * two_term / mc * mc_error / mc
    assert abs(error[2]) > 5 * error_bar[2]
    assert abs(error[2]) > max(abs(error[0]), abs(error[1]))
    # the angular closure, not the energy distribution, is the main cause
    assert abs(closure - multi[2]) > abs(closure - two_term[2])
    assert share < 2 / 3

    print(f"--- E/N = {field_td:.0f} Td, {collisions:.2e} collisions ---")
    print("terms: energy (eV), W (m/s), N*D_T (1/(m s))")
    for l, (values, _) in by_order.items():
        e, w, d = values * UNITS
        print(f"{l + 1} terms: {e:.4f}, {w:.4e}, {d:.4e}")
    e, w, d = mc * UNITS
    de, dw, dd = mc_error * UNITS
    print(f"MC energy = {e:.4f} +- {de:.4f} eV")
    print(f"MC W = {w:.4e} +- {dw:.1e} m/s")
    print(f"MC N*D_T (flights) = {d:.4e} +- {dd:.1e} 1/(m s)")
    print(f"MC N*D_T (displacement) = {msd[0] * DIFFUSION_UNIT:.3e}"
          f" +- {msd[1] * DIFFUSION_UNIT:.1e} 1/(m s)")
    for name, value, bar in zip(("energy", "W", "D_T"), error, error_bar):
        print(f"two-term error in {name} = {value:+.2f} +- {bar:.2f} %")
    print(f"two-term D_T formula with 8-term f0 ="
          f" {closure * DIFFUSION_UNIT:.4e} 1/(m s)")
    print(f"transverse share of energy = {share:.4f} (isotropic {2/3:.4f})")

    # neglected effects, as changes on one and the same grid
    variants = (("gas at 300 K", dict(temperature=GAS_TEMPERATURE)),
                ("mass 16 u", dict(mass=16.0)),
                ("forward elastic", dict(elastic_high_l=1.5 * ELASTIC)))
    for name, options in variants:
        changed, _ = legendre_solution(field_td, 7, h=0.01, **options)
        a, b, c = 100 * (changed / coarse - 1)
        print(f"{name}: energy {a:+.2f}, W {b:+.2f}, D_T {c:+.2f} %")

    field = field_td * 1e-21 * gas_density               # V/m
    print(f"E = {field / 100:.3f} V/cm, mobility = {w / field * 1e4:.3e}"
          f" cm2/(V s), D_T = {d / gas_density * 1e4:.3e} cm2/s")
    relaxation = field * w / e
    close_approach = const.e / (4 * np.pi * const.epsilon_0 * 2 * e)
    debye = np.sqrt(const.epsilon_0 * (2 * e / 3)
                    / (plasma_density * const.e))
    coulomb = (plasma_density * SPEED_UNIT * np.sqrt(e) * 4 * np.pi
               * close_approach**2 * np.log(debye / close_approach))
    print(f"energy relaxation rate = {relaxation:.3e} 1/s,"
          f" omega/rate = {rf_omega / relaxation:.2f}")
    print(f"e-e rate = {coulomb:.2e} 1/s,"
          f" e-e/relaxation = {coulomb / relaxation:.3f}")
    print(f"relaxation length = {100 * e / field:.4f} cm,"
          f" length/gap = {100 * e / field / gap_cm:.4f}")

print("checks complete")
```

Printed output:

```
gas: 1 Torr, 300 K, N = 3.219e+22 1/m^3
weak field: energy/(1.5 kT) = 0.9984, D/mu/(kT/e) = 1.0013
13.56 MHz: omega = 8.520e+07 1/s; gap = 2.0 cm; n_e = 1e+10 1/cm^3
--- E/N = 12 Td, 1.35e+07 collisions ---
terms: energy (eV), W (m/s), N*D_T (1/(m s))
2 terms: 0.2736, 7.0282e+04, 1.3692e+24
4 terms: 0.2689, 6.8399e+04, 1.1370e+24
6 terms: 0.2689, 6.8373e+04, 1.1346e+24
8 terms: 0.2690, 6.8370e+04, 1.1349e+24
MC energy = 0.2688 +- 0.0001 eV
MC W = 6.8386e+04 +- 4.3e+01 m/s
MC N*D_T (flights) = 1.1343e+24 +- 5.2e+20 1/(m s)
MC N*D_T (displacement) = 1.147e+24 +- 1.1e+22 1/(m s)
two-term error in energy = +1.79 +- 0.04 %
two-term error in W = +2.77 +- 0.06 %
two-term error in D_T = +20.71 +- 0.05 %
two-term D_T formula with 8-term f0 = 1.3623e+24 1/(m s)
transverse share of energy = 0.6162 (isotropic 0.6667)
gas at 300 K: energy +0.06, W -0.07, D_T +0.01 %
mass 16 u: energy +0.04, W -0.04, D_T +0.02 %
forward elastic: energy +0.43, W +0.62, D_T +4.21 %
E = 3.863 V/cm, mobility = 1.770e+06 cm2/(V s), D_T = 3.524e+05 cm2/s
energy relaxation rate = 9.827e+07 1/s, omega/rate = 0.87
e-e rate = 2.60e+06 1/s, e-e/relaxation = 0.026
relaxation length = 0.0696 cm, length/gap = 0.0348
--- E/N = 24 Td, 1.67e+07 collisions ---
terms: energy (eV), W (m/s), N*D_T (1/(m s))
2 terms: 0.4163, 9.1424e+04, 1.4383e+24
4 terms: 0.4079, 8.8866e+04, 1.1392e+24
6 terms: 0.4080, 8.8839e+04, 1.1338e+24
8 terms: 0.4080, 8.8835e+04, 1.1343e+24
MC energy = 0.4080 +- 0.0001 eV
MC W = 8.8914e+04 +- 4.2e+01 m/s
MC N*D_T (flights) = 1.1339e+24 +- 4.5e+20 1/(m s)
MC N*D_T (displacement) = 1.132e+24 +- 1.1e+22 1/(m s)
two-term error in energy = +2.06 +- 0.03 %
two-term error in W = +2.82 +- 0.05 %
two-term error in D_T = +26.85 +- 0.05 %
two-term D_T formula with 8-term f0 = 1.4340e+24 1/(m s)
transverse share of energy = 0.6116 (isotropic 0.6667)
gas at 300 K: energy +0.05, W -0.06, D_T +0.01 %
mass 16 u: energy +0.03, W -0.03, D_T +0.02 %
forward elastic: energy +0.42, W +0.55, D_T +4.22 %
E = 7.725 V/cm, mobility = 1.151e+06 cm2/(V s), D_T = 3.523e+05 cm2/s
energy relaxation rate = 1.684e+08 1/s, omega/rate = 0.51
e-e rate = 1.48e+06 1/s, e-e/relaxation = 0.009
relaxation length = 0.0528 cm, length/gap = 0.0264
checks complete
```
